# Hahn echo decay under Gaussian noise with exponential correlation: a program that tests the result

```python
"""Two-pulse echo of a spin with Gaussian, exponentially correlated frequency noise.

Result under test: E(T) = exp(-chi), chi = (sigma*tau)^2 * f(T/tau),
f(x) = x - 3 + 4 exp(-x/2) - exp(-x).
T: total time from first pulse to echo; sigma: rms angular frequency offset;
tau: correlation time.  chi ~ T^3 for T << tau and chi ~ T for T >> tau.
Example: donor spin in silicon below an oxide interface with dangling-bond spins.
Working units: time in us, length in nm, energy in peV, angular frequency in 1/us.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

raw_nodes, raw_weights = np.polynomial.legendre.leggauss(120)
unit_nodes = (raw_nodes + 1) / 2
unit_weights = raw_weights / 2
weight_grid = np.outer(unit_weights, unit_weights)


def shape(x):
    return x - 3 + 4 * np.exp(-x / 2) - np.exp(-x)


def echo_chi(T, sigma, tau):
    return (sigma * tau) ** 2 * shape(T / tau)


def free_chi(T, sigma, tau):
    x = T / tau
    return (sigma * tau) ** 2 * (x - 1 + np.exp(-x))


def local_exponent(x):
    return x * (1 - np.exp(-x / 2)) ** 2 / shape(x)


def chi_from_definition(T, correlation):
    """Half the phase variance as a double time integral, split at the pi pulse."""
    half = T / 2
    later = half * unit_nodes[:, None]
    same_half = np.sum(weight_grid * half * later
                       * correlation(later * unit_nodes[None, :]))
    lag = half + later - half * unit_nodes[None, :]
    opposite_halves = half ** 2 * np.sum(weight_grid * correlation(lag))
    return 2 * same_half - opposite_halves


def measured_exponent(T, correlation, step=1e-3):
    upper = chi_from_definition(T * np.exp(step), correlation)
    lower = chi_from_definition(T * np.exp(-step), correlation)
    return np.log(upper / lower) / (2 * step)


def exponential(s):
    return np.exp(-np.abs(s))


def smooth(s):
    return np.exp(-s ** 2 / 2)


# Closed form against the double integral, over short and long times
for x in (0.05, 0.5, 2.0, 8.0, 60.0):
    assert np.isclose(chi_from_definition(x, exponential), shape(x), rtol=1e-8)

# Echo from free decay, for two different stationary correlations
for correlation in (exponential, smooth):
    T_test = 1.7
    free = [quad(lambda s: (t - s) * correlation(s), 0, t)[0]
            for t in (T_test / 2, T_test)]
    assert np.isclose(4 * free[0] - free[1],
                      chi_from_definition(T_test, correlation), rtol=1e-9)
    if correlation is exponential:
        assert np.isclose(free[1], free_chi(T_test, 1, 1), rtol=1e-10)

# Full stochastic average: process generator in a Hermite basis, no cumulants
levels = np.arange(80)
offset = np.diag(np.sqrt(levels[1:]), 1)
offset = offset + offset.T
hermite_error = 0.0
for strength, x in ((0.5, 4.0), (1.0, 3.0), (3.0, 1.0)):
    first = expm((-np.diag(levels) + 1j * strength * offset) * x / 2)
    second = expm((-np.diag(levels) - 1j * strength * offset) * x / 2)
    average = (second @ first)[0, 0]
    hermite_error = max(hermite_error,
                        abs(average - np.exp(-echo_chi(x, strength, 1.0))))
assert hermite_error < 1e-8

# Limits and exponents, measured on the double integral
x_short, x_long = 0.01, 200.0
short_ratio = chi_from_definition(x_short, exponential) / (x_short ** 3 / 12)
assert abs(short_ratio - (1 - 3 * x_short / 8)) < 2e-5
assert abs(chi_from_definition(x_long, exponential) - (x_long - 3)) < 1e-8
short_exponent = measured_exponent(x_short, exponential)
long_exponent = measured_exponent(x_long, exponential)
assert abs(short_exponent - 3) < 0.005 and abs(long_exponent - 1) < 0.02
x_grid = np.geomspace(0.05, 300, 40)
exponents = np.array([measured_exponent(x, exponential) for x in x_grid])
assert np.all(np.diff(exponents) < 0)
assert np.allclose(exponents, local_exponent(x_grid), atol=1e-5)
# The exponent is a weighted average of a falling function
for x in (0.5, 3.0, 20.0):
    top = quad(lambda u: (1 - np.exp(-u / 2)) ** 2
               * (1 + u / np.expm1(u / 2)), 1e-12, x)[0]
    assert np.isclose(top / chi_from_definition(x, exponential),
                      measured_exponent(x, exponential), rtol=1e-5)

# Without the cusp at zero lag the short-time law is quartic
smooth_exponent = measured_exponent(0.05, smooth)
smooth_coefficient = chi_from_definition(0.05, smooth) / 0.05 ** 4
assert abs(smooth_exponent - 4) < 0.002
assert abs(smooth_coefficient * 32 - 1) < 1e-3

# Example: inputs are round values in the rough range of such samples
density = 0.01            # dangling bonds per nm^2
depth = 25.0              # donor depth, nm
tau_c = 20.0              # free model parameter, us
field, temperature = 0.35, 8.0       # T, K
defect_width = 2.0e4      # rms spread of defect resonance energies, peV
nuclear_time = 400.0      # rough echo time from silicon nuclei, us
donor_T1 = 1.0e4          # rough donor relaxation time, us
donor_defect_gap = 1.0e5  # rough donor-defect resonance offset, peV

hbar = const.hbar / const.e * 1e18                        # peV us
bohr_magneton = const.physical_constants["Bohr magneton"][0]
dipolar_SI = const.mu_0 / (4 * np.pi) * (2 * bohr_magneton) ** 2
dipolar = dipolar_SI / const.e * 1e12 * 1e27              # peV nm^3
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
assert np.isclose(dipolar_SI / (hartree * bohr ** 3), const.alpha ** 2, rtol=1e-7)

sigma = np.sqrt(3 * np.pi * density / 16) * dipolar / depth ** 2 / hbar


def defect_shift(cosine, coupling):
    return coupling * (1 - 3 * cosine ** 2) * cosine ** 3 / (2 * depth ** 3 * hbar)


variance = quad(lambda q: 2 * np.pi * density * depth ** 2 * q
                * defect_shift(1 / np.sqrt(1 + q * q), dipolar) ** 2, 0, np.inf)[0]
assert np.isclose(variance, sigma ** 2, rtol=1e-6)


def telegraph_chi(T, tau, areal_density, coupling):
    """-ln of the echo for independent flipping spins at random positions."""
    flip_rate = 1 / (2 * tau)
    flips = flip_rate * np.array([[-1, 1], [1, -1]])
    signs = np.diag([1.0, -1.0])
    total = 0.0
    for node, weight in zip(unit_nodes, unit_weights):
        angle = node * np.pi / 2
        cosine = np.cos(angle)
        shift = defect_shift(cosine, coupling)
        first = expm((flips + 1j * shift * signs) * T / 2)
        second = expm((flips - 1j * shift * signs) * T / 2)
        single_echo = (second @ first).sum().real / 2
        area = 2 * np.pi * depth ** 2 * np.tan(angle) / cosine ** 2
        total += weight * np.pi / 2 * area * (1 - single_echo)
    return areal_density * total


def decay_time(function):
    return brentq(lambda T: function(T) - 1, 1e-2, 1e6)


T2 = decay_time(lambda T: echo_chi(T, sigma, tau_c))
T2_free = decay_time(lambda T: free_chi(T, sigma, tau_c))
telegraph_here = telegraph_chi(T2, tau_c, density, dipolar)
telegraph_many = telegraph_chi(T2, tau_c, density * 400, dipolar / 20)
assert abs(telegraph_many - 1) < 2e-3
assert abs(telegraph_many - 1) < abs(telegraph_here - 1)

# Sizes of neglected effects
spacing = 1 / np.sqrt(np.pi * density)
flipflop_sum = quad(lambda q: density * 2 * np.pi * spacing ** 2 * q
                    * (dipolar / (4 * (spacing * q) ** 3 * hbar)) ** 2, 1, np.inf)[0]
flipflop_rate = (2 * np.pi * flipflop_sum
                 / (2 * np.sqrt(np.pi) * defect_width / hbar))
tau_with_flipflops = 1 / (1 / tau_c + flipflop_rate)
T2_flipflop = decay_time(lambda T: echo_chi(T, sigma, tau_with_flipflops))
nuclear_chi = (T2 / nuclear_time) ** 2
relaxation_chi = T2 / (2 * donor_T1)
polarisation = np.tanh(bohr_magneton * field / (const.k * temperature))
exchange_mixing = (sigma * hbar / donor_defect_gap) ** 2
T2_all = decay_time(lambda T: echo_chi(T, sigma, tau_with_flipflops)
                    + (T / nuclear_time) ** 2 + T / (2 * donor_T1))

print(f"largest Hermite-basis error in E: {hermite_error:.1e}")
print(f"exponent at T/tau = {x_short}: {short_exponent:.4f}")
print(f"exponent at T/tau = {x_long:.0f}: {long_exponent:.4f}")
print(f"smooth noise, T/tau = 0.05: exponent {smooth_exponent:.4f}")
print(f"smooth noise: chi/(sigma^2 T^4/tau^2) = {smooth_coefficient:.5f}")
print(f"input defect density: {density * 1e14:.1e} cm^-2")
print(f"input donor depth: {depth:.0f} nm")
print(f"input correlation time: {tau_c:.0f} us")
print(f"input field: {field} T; temperature: {temperature:.0f} K")
print(f"hbar: {hbar:.2f} peV us")
print(f"dipolar constant D: {dipolar:.4e} peV nm^3")
print(f"hbar*sigma: {hbar * sigma:.2f} peV")
print(f"sigma*tau: {sigma * tau_c:.4f}")
print(f"echo time T2 (chi = 1): {T2:.2f} us")
print(f"T2 in atomic units: {T2 * 1e-6 * hartree / const.hbar:.3e}")
print(f"T2/tau: {T2 / tau_c:.3f}; exponent there: {local_exponent(T2 / tau_c):.3f}")
print(f"free decay time (chi_F = 1): {T2_free:.2f} us")
print("T (us) | chi | cubic law | long-time line | exponent | E")
for T in (2.0, 10.0, 40.0, 100.0, 200.0, 400.0):
    chi = echo_chi(T, sigma, tau_c)
    cubic = sigma ** 2 * T ** 3 / (12 * tau_c)
    line = sigma ** 2 * tau_c * (T - 3 * tau_c)
    print(f"{T:.0f} | {chi:.3e} | {cubic:.3e} | {line:.3e} | "
          f"{local_exponent(T / tau_c):.3f} | {np.exp(-chi):.4f}")
print("Bath alone, other correlation times:")
print("tau (us) | sigma*tau | T2 | cubic T2 | linear T2 (us) | exponent")
telegraph_rows = []
for tau in (0.5, 20.0, 1000.0):
    time = decay_time(lambda T: echo_chi(T, sigma, tau))
    cubic_time = (12 * tau / sigma ** 2) ** (1 / 3)
    linear_time = 1 / (sigma ** 2 * tau) + 3 * tau
    assert time > cubic_time and time > 1 / (sigma ** 2 * tau)
    if sigma * tau < 0.1:
        assert abs(time / linear_time - 1) < 1e-3
    if sigma * tau > 10:
        assert abs(time / cubic_time - 1) < 0.05
    telegraph_rows.append((tau, telegraph_chi(time, tau, density, dipolar)))
    print(f"{tau:g} | {sigma * tau:.3f} | {time:.1f} | {cubic_time:.1f} | "
          f"{linear_time:.1f} | {local_exponent(time / tau):.3f}")
print("Telegraph spins at random positions: -ln E at the Gaussian T2 (1 for Gaussian total noise; random positions alone lower it)")
for tau, value in telegraph_rows:
    print(f"tau = {tau:g} us: {value:.4f}")
print(f"same sigma, 400 times more defects, tau = 20 us: {telegraph_many:.5f}")
print(f"rough input defect energy spread: {defect_width / 1e3:.0f} neV")
print(f"mean flip-flop rate times tau, estimate (most defects are far slower): {flipflop_rate * tau_c:.3f}")
print(f"T2 if every defect had this mean flip-flop rate: {T2_flipflop:.1f} us")
print(f"rough input nuclear echo time: {nuclear_time:.0f} us")
print(f"nuclear addition to chi at T2, square law: {nuclear_chi:.3f}")
print(f"rough input donor T1: {donor_T1 / 1e3:.0f} ms")
print(f"relaxation addition to chi at T2: {relaxation_chi:.4f}")
print(f"T2 with these three effects: {T2_all:.1f} us")
print(f"bath polarisation: {polarisation:.4f}")
print(f"fractional loss of variance: {polarisation ** 2:.1e}")
print(f"rough input donor-defect offset: {donor_defect_gap / 1e3:.0f} neV")
print(f"four times the donor-defect exchange mixing: {exchange_mixing:.1e}")
print("checks complete")
```

Output:

```
largest Hermite-basis error in E: 2.6e-15
exponent at T/tau = 0.01: 2.9963
exponent at T/tau = 200: 1.0152
smooth noise, T/tau = 0.05: exponent 3.9994
smooth noise: chi/(sigma^2 T^4/tau^2) = 0.03124
input defect density: 1.0e+12 cm^-2
input donor depth: 25 nm
input correlation time: 20 us
input field: 0.35 T; temperature: 8 K
hbar: 658.21 peV us
dipolar constant D: 2.1473e+05 peV nm^3
hbar*sigma: 26.37 peV
sigma*tau: 0.8012
echo time T2 (chi = 1): 80.93 us
T2 in atomic units: 3.346e+12
T2/tau: 4.046; exponent there: 1.956
free decay time (chi_F = 1): 49.47 us
T (us) | chi | cubic law | long-time line | exponent | E
2 | 5.153e-05 | 5.349e-05 | -1.862e+00 | 2.963 | 0.9999
10 | 5.567e-03 | 6.687e-03 | -1.605e+00 | 2.821 | 0.9944
40 | 2.158e-01 | 4.280e-01 | -6.419e-01 | 2.377 | 0.8059
100 | 1.490e+00 | 6.687e+00 | 1.284e+00 | 1.815 | 0.2253
200 | 4.511e+00 | 5.349e+01 | 4.494e+00 | 1.404 | 0.0110
400 | 1.091e+01 | 4.280e+02 | 1.091e+01 | 1.176 | 0.0000
Bath alone, other correlation times:
tau (us) | sigma*tau | T2 | cubic T2 | linear T2 (us) | exponent
0.5 | 0.020 | 1247.7 | 15.5 | 1247.7 | 1.001
20 | 0.801 | 80.9 | 53.1 | 91.2 | 1.956
1000 | 40.060 | 200.5 | 195.5 | 3000.6 | 2.926
Telegraph spins at random positions: -ln E at the Gaussian T2 (1 for Gaussian total noise; random positions alone lower it)
tau = 0.5 us: 0.9394
tau = 20 us: 0.9471
tau = 1000 us: 0.6841
same sigma, 400 times more defects, tau = 20 us: 0.99986
rough input defect energy spread: 20 neV
mean flip-flop rate times tau, estimate (most defects are far slower): 0.120
T2 if every defect had this mean flip-flop rate: 81.3 us
rough input nuclear echo time: 400 us
nuclear addition to chi at T2, square law: 0.041
rough input donor T1: 10 ms
relaxation addition to chi at T2: 0.0040
T2 with these three effects: 79.4 us
bath polarisation: 0.0294
fractional loss of variance: 8.6e-04
rough input donor-defect offset: 100 neV
four times the donor-defect exchange mixing: 7.0e-08
checks complete
```
